**Saddle point of a film-spanning rectangular ferroelectric nucleus**

For a reversed column of length a, width b and height d, the program tests the saddle a\* = sx/(PE), b\* = sy/(PE) and the barrier U\* = 2 d sx sy/(PE). Here P is the polarization, E the favourable field, d the film thickness, and sx and sy are the energies per area of walls normal to x and y. For three parameter sets it asserts that the numerically located stationary point, its curvatures and the lowest pass on a grid of rectangles agree with the formulas. It also asserts the barrier found by optimizing shape and then area, the scaling exponents 1, 1, -1 and 1 in sx, sy, E and d, and the higher barrier of a square nucleus. For rough hafnium-zirconium oxide values at 1.2 MV/cm, the output gives a critical nucleus of 1.67 nm by 0.83 nm and a barrier of 10.4 eV. One event per microsecond in a 1 um2 capacitor would need a barrier of about 0.81 eV at 300 K. The last block sizes neglected effects; adding the full depolarizing field and subtracting the corner energy gives about 3.2 eV. That sum leaves out the response of the screening charge to the column, which costs energy: with it, the barrier before the corner term is about 7.1 eV instead of 5.5 eV. These are estimates, and near the breakdown field the critical width falls below a lattice cell.

## Program and output

```python
"""Film-spanning rectangular nucleus in a ferroelectric film.

Result under test: for a reversed column of length a (along x), width b (along y)
and height d (film thickness), with wall energies sx (faces normal to x) and
sy (faces normal to y), polarization P and favourable field E, the saddle is
    a* = sx/(P E),  b* = sy/(P E),  U* = 2 d sx sy/(P E).
Working units: nm and eV; g = P*E in eV/nm^3, sx and sy in eV/nm^2.
"""
import heapq
import numpy as np
from scipy import constants as const
from scipy.integrate import dblquad
from scipy.optimize import fsolve, minimize_scalar

e = const.e
eps0 = const.epsilon_0
kB_eV = const.k / e


def energy(a, b, sx, sy, g, d):
    """Energy of the nucleus relative to the unswitched film, face by face."""
    density_before = +g          # polarization against the field
    density_after = -g           # polarization along the field
    faces = [(b * d, sx), (b * d, sx), (a * d, sy), (a * d, sy)]
    walls = sum(area * cost for area, cost in faces)
    return a * b * d * (density_after - density_before) + walls


def saddle(sx, sy, g, d):
    """Derived formulas for the critical length, width and barrier."""
    return sx / g, sy / g, 2 * d * sx * sy / g


def gradient(v, par, h=1e-2):
    a, b = v
    return [(energy(a + h, b, *par) - energy(a - h, b, *par)) / (2 * h),
            (energy(a, b + h, *par) - energy(a, b - h, *par)) / (2 * h)]


def lowest_pass(par, step, n):
    """Smallest possible maximum energy on a grid path from nothing to (n, n)."""
    best = {(0, 0): 0.0}
    heap = [(0.0, 0, 0)]
    while heap:
        top, i, j = heapq.heappop(heap)
        if (i, j) == (n, n):
            return top
        if top > best[(i, j)]:
            continue
        for p, q in ((i + 1, j), (i - 1, j), (i, j + 1), (i, j - 1)):
            if 0 <= p <= n and 0 <= q <= n:
                new = max(top, energy(p * step, q * step, *par))
                if new < best.get((p, q), np.inf):
                    best[(p, q)] = new
                    heapq.heappush(heap, (new, p, q))
    raise RuntimeError("target not reached")


def best_shape(area, par):
    """Lowest energy at fixed cross-section, and the log of the ratio a/b."""
    def f(t):
        return energy(np.sqrt(area) * np.exp(t / 2),
                      np.sqrt(area) * np.exp(-t / 2), *par)
    res = minimize_scalar(f, bounds=(-5, 5), method="bounded",
                          options={"xatol": 1e-9})
    return res.fun, res.x


def barrier_by_shape(par):
    """Maximum over cross-section of the minimum over shape."""
    res = minimize_scalar(lambda s: -best_shape(np.exp(s), par)[0],
                          bounds=(-6, 6), method="bounded",
                          options={"xatol": 1e-8})
    return -res.fun, best_shape(np.exp(res.x), par)[1]


def mean_inverse_distance(a, b):
    """Average of 1/r over pairs of points in an a by b rectangle."""
    def reach(t):
        return min(a / np.cos(t), b / np.sin(t))
    val, _ = dblquad(lambda r, t: 4 * (a - r * np.cos(t)) * (b - r * np.sin(t)),
                     0, np.pi / 2, 0, reach)
    return val / (a * b) ** 2


# Rough typical inputs for a hafnium-zirconium oxide capacitor
d = 10.0             # nm
P_uC = 50.0          # uC/cm2
E_MV = 1.2           # MV/cm
sx_mJ, sy_mJ = 100.0, 50.0   # mJ/m2
T, T_hot = 300.0, 358.15     # K
cell = 0.5           # nm, lattice cell, also used as wall width
screen = 0.01        # nm, effective screening length per electrode
eps_film = 30.0      # relative permittivity
E_break = 4.0        # MV/cm
attempt = 1e13       # 1/s per site
cap_area = 1.0       # um2
pulse = 1e-6         # s

P = P_uC * 1e-2                          # C/m2
to_g = P * 1e8 * 1e-27 / e               # eV/nm3 per MV/cm
to_s = 1e-3 * 1e-18 / e                  # eV/nm2 per mJ/m2
sx, sy, g = sx_mJ * to_s, sy_mJ * to_s, E_MV * to_g
par = (sx, sy, g, d)
a_c, b_c, U_c = saddle(*par)

# Tests on the example and on two other parameter sets
rng = np.random.default_rng(3)
for q in (par, (0.3, 0.9, 0.4, 5.0), (0.7, 0.65, 0.33, 8.0)):
    a0, b0, U0 = saddle(*q)
    root = fsolve(gradient, [1.0, 1.0], args=(q,))
    assert np.allclose(root, [a0, b0], rtol=1e-6)
    assert abs(energy(*root, *q) / U0 - 1) < 1e-8
    h = 1e-2
    ga = (np.array(gradient([a0 + h, b0], q))
          - np.array(gradient([a0 - h, b0], q))) / (2 * h)
    gb = (np.array(gradient([a0, b0 + h], q))
          - np.array(gradient([a0, b0 - h], q))) / (2 * h)
    eig = np.sort(np.linalg.eigvals(np.array([ga, gb])).real)
    assert np.allclose(eig, [-2 * q[2] * q[3], 2 * q[2] * q[3]], rtol=1e-6)
    # a grid path can exceed the continuous barrier by at most one quarter cell
    step = 0.08
    n = int(2.5 * max(a0, b0) / step)
    top = lowest_pass(q, step, n)
    assert U0 - 1e-9 <= top <= U0 + 2 * q[2] * q[3] * step**2 / 4 + 1e-9
    U_shape, log_ratio = barrier_by_shape(q)
    assert abs(U_shape / U0 - 1) < 1e-6
    assert abs(log_ratio - np.log(q[0] / q[1])) < 1e-4
    for a, b in rng.uniform(0, 6, (20, 2)):
        factored = U0 - 2 * q[2] * q[3] * (a - a0) * (b - b0)
        assert abs(energy(a, b, *q) - factored) < 1e-9
    assert gradient([10 * a0, 0.9 * b0], q)[0] > 0   # narrow: length shrinks
    assert gradient([10 * a0, 1.1 * b0], q)[0] < 0   # wide: length grows

# Scaling exponents from the numerically optimized barrier
exponents = []
for k in range(4):
    changed = list(par)
    changed[k] *= 1.5
    ratio = barrier_by_shape(changed)[0] / barrier_by_shape(par)[0]
    exponents.append(np.log(ratio) / np.log(1.5))
assert np.allclose(exponents, [1, 1, -1, 1], atol=1e-5)

# Nucleus forced to be square
sq = minimize_scalar(lambda s: -energy(s, s, *par), bounds=(0, 10),
                     method="bounded", options={"xatol": 1e-9})
U_square = -sq.fun
assert abs(U_square / U_c - (sx + sy)**2 / (4 * sx * sy)) < 1e-7

# Kinetics
kT = kB_eV * T
E_act = U_c * E_MV / kT
sites = cap_area * 1e6 / cell**2
U_need = kT * np.log(attempt * sites * pulse)
U_need_hot = kB_eV * T_hot * np.log(attempt * sites * pulse)
log_wait = U_c / kT / np.log(10) - np.log10(attempt * sites)
for field in (0.8, 2.5):
    U_f = barrier_by_shape((sx, sy, field * to_g, d))[0]
    assert abs(U_f / kT - E_act / field) < 1e-4 * U_f / kT

# Neglected effects
U_lattice = lowest_pass(par, cell, 10)
# short-circuited film between two screening layers: unknowns D and eps0*E_film
D, X = np.linalg.solve([[1, -eps_film], [2 * screen, d]], [P, 0])
E_dep = abs(X) / eps0 / 1e8
assert abs(E_dep * 1e8 * eps0 * (d + 2 * screen * eps_film)
           / (2 * screen * P) - 1) < 1e-10
a_dep, b_dep, U_dep = saddle(sx, sy, (E_MV + E_dep) * to_g, d)
U_corner = 4 * d * (sx + sy) / 2 * cell / 4
square_mean = 4 * np.log(1 + np.sqrt(2)) + 4 * (1 - np.sqrt(2)) / 3
assert abs(mean_inverse_distance(1, 1) - square_mean) < 1e-6
charge = 2 * P * a_c * b_c * 1e-18 / e
coulomb = e / (4 * np.pi * eps0) * 1e9
U_end = 0.5 * charge**2 * coulomb / eps_film * mean_inverse_distance(a_c, b_c)
a_br, b_br, U_br = saddle(sx, sy, E_break * to_g, d)

print("INPUTS (rough typical values)")
print(f"film thickness d = {d:.1f} nm")
print(f"polarization P = {P_uC:.0f} uC/cm2")
print(f"field E = {E_MV:.1f} MV/cm")
print(f"wall energy sx = {sx_mJ:.0f} mJ/m2")
print(f"wall energy sy = {sy_mJ:.0f} mJ/m2")
print(f"temperature = {T:.0f} K")
print(f"lattice cell and wall width = {cell:.1f} nm")
print(f"effective screening length = {screen:.2f} nm")
print(f"film relative permittivity = {eps_film:.0f}")
print(f"breakdown field = {E_break:.1f} MV/cm")
print(f"attempt frequency = {attempt:.0e} 1/s")
print(f"capacitor area = {cap_area:.0f} um2")
print(f"pulse length = {pulse*1e6:.0f} us")
print("SADDLE")
print(f"P*E = {g:.4f} eV/nm3")
print(f"sx = {sx:.4f} eV/nm2, sy = {sy:.4f} eV/nm2")
print(f"critical length a* = {a_c:.3f} nm")
print(f"critical width b* = {b_c:.3f} nm")
print(f"wall cost at saddle = {2*d*(sx*b_c + sy*a_c):.2f} eV")
print(f"field energy at saddle = {-2*g*a_c*b_c*d:.2f} eV")
print(f"barrier U* = {U_c:.2f} eV = {U_c*e:.3e} J")
print(f"barrier of square nucleus = {U_square:.2f} eV")
print(f"square/optimal barrier ratio = {U_square/U_c:.4f}")
print("measured exponents (sx, sy, E, d) = "
      + ", ".join(f"{x:.4f}" for x in exponents))
print("KINETICS")
print(f"kT = {kT:.5f} eV")
print(f"U*/kT = {U_c/kT:.1f}")
print(f"activation field = {E_act:.0f} MV/cm")
print(f"number of sites = {sites:.1e}")
print(f"log10(waiting time in s) = {log_wait:.0f}")
print(f"barrier allowing one event per pulse = {U_need:.2f} eV")
print("NEGLECTED EFFECTS")
print(f"barrier with lattice steps = {U_lattice:.2f} eV")
print(f"depolarizing field = {E_dep:.2f} MV/cm")
print(f"barrier with that field added = {U_dep:.2f} eV")
print(f"a*, b* with that field added = {a_dep:.2f}, {b_dep:.2f} nm")
print(f"corner energy, magnitude = {U_corner:.2f} eV")
print(f"added field and corners lowering = {U_dep - U_corner:.2f} eV")
print(f"bound charge on an internal end = {charge:.1f} e")
print(f"energy of an internal end = {U_end:.1f} eV")
print(f"allowed barrier at {T_hot:.0f} K = {U_need_hot:.2f} eV")
print(f"formula barrier at breakdown field = {U_br:.2f} eV")
print(f"a*, b* at breakdown field = {a_br:.2f}, {b_br:.2f} nm")
print("OK")
```

It prints:

```
INPUTS (rough typical values)
film thickness d = 10.0 nm
polarization P = 50 uC/cm2
field E = 1.2 MV/cm
wall energy sx = 100 mJ/m2
wall energy sy = 50 mJ/m2
temperature = 300 K
lattice cell and wall width = 0.5 nm
effective screening length = 0.01 nm
film relative permittivity = 30
breakdown field = 4.0 MV/cm
attempt frequency = 1e+13 1/s
capacitor area = 1 um2
pulse length = 1 us
SADDLE
P*E = 0.3745 eV/nm3
sx = 0.6242 eV/nm2, sy = 0.3121 eV/nm2
critical length a* = 1.667 nm
critical width b* = 0.833 nm
wall cost at saddle = 20.81 eV
field energy at saddle = -10.40 eV
barrier U* = 10.40 eV = 1.667e-18 J
barrier of square nucleus = 11.70 eV
square/optimal barrier ratio = 1.1250
measured exponents (sx, sy, E, d) = 1.0000, 1.0000, -1.0000, 1.0000
KINETICS
kT = 0.02585 eV
U*/kT = 402.4
activation field = 483 MV/cm
number of sites = 4.0e+06
log10(waiting time in s) = 155
barrier allowing one event per pulse = 0.81 eV
NEGLECTED EFFECTS
barrier with lattice steps = 10.61 eV
depolarizing field = 1.07 MV/cm
barrier with that field added = 5.51 eV
a*, b* with that field added = 0.88, 0.44 nm
corner energy, magnitude = 2.34 eV
added field and corners lowering = 3.17 eV
bound charge on an internal end = 8.7 e
energy of an internal end = 4.4 eV
allowed barrier at 358 K = 0.97 eV
formula barrier at breakdown field = 3.12 eV
a*, b* at breakdown field = 0.50, 0.25 nm
OK
```
